Dear colleague,

Your silicon junction has a linear grade: net donor density $N_D-N_A=ax$, with $a=$ 10²³ cm⁻⁴, held at 600 K in equilibrium. What happens to its electrostatics if you change one thing:

1. cool it to 300 K;
2. let the gap at 600 K be 0.1 eV smaller;
3. make the grade gentler by a factor of 1 × 10⁴?

**The equation**

I assume full ionisation and Boltzmann carriers. The potential $\psi$ is zero where $n=p=n_i$, and $u=q\psi/kT$, so $n=n_ie^{u}$ and $p=n_ie^{-u}$. With $s=x/L$, $L^2=\varepsilon kT/(q^2n_i)$ and $K=aL/n_i$, Poisson's equation becomes

$$u''=2\sinh u-Ks .$$

One parameter, $K$, remains.

*Small $K$.* Dropping $u''$ gives $u=\operatorname{asinh}(Ks/2)$. For this profile $|u''|/(K|s|)\le K^2/8$, so the dropped term is small against the doping term when $K\ll1$. This is the quasi-neutral regime.

*Large $K$.* Drop the carriers for $|s|<w/2$, where $w=W_0/L$, and set the field to zero at the edges. Then $u'=\tfrac12K(w^2/4-s^2)$, and the total drop is $v=qV_{bi}/kT=Kw^3/12$. I define $V_{bi}$ as the potential difference between these edges. Neutrality there, with doping well above $n_i$, gives

$$V_{bi}=\frac{2kT}{q}\ln\frac{aW_0}{2n_i}.$$

Eliminating $W_0$ leaves

$$V_{bi}=V_g+\frac{2kT}{3q}\ln\frac{12qV_{bi}}{kT},\qquad V_g=\frac{2kT}{3q}\ln\frac{a^2\varepsilon kT}{8q^2n_i^3},$$

or, equivalently,

$$v-\tfrac23\ln v=\tfrac23\ln\!\left(\tfrac32K^2\right).$$

The left side has its minimum at $v=2/3$, so a solution needs $K\ge\sqrt e$. The larger root is the depleted one, and it grows with $K$. Near an edge the potential changes by $kT/q$ over a fraction $2/\sqrt{3v}$ of the half-width, to leading order. That fraction vanishes as $K\to\infty$, which is the sense in which large $K$ means depletion.

**The starting point**

Write $n_i=N e^{-E_g/2kT}$ with $N=N_r(T/T_r)^{3/2}$ and $T_r=$ 300 K. I take an assumed $N_r=$ 2.5 × 10¹⁹ cm⁻³. The compiled values are $E_g=$ 1.12 eV (Wing 2021) and relative permittivity 11.7 (Ioffe Institute), both for 300 K; the model assumes that they also hold at 600 K. The results below are therefore the model's.

At 600 K, $n_i=$ 1.40 × 10¹⁵ cm⁻³, $L=$ 155 nm and $K=$ 1110. The larger root is $v=$ 11.2, so $V_{bi}=$ 0.580 V and $W_0=$ 76.7 nm.

**Reasoning first**

Inserting $n_i$ into the result exposes the gap:

$$qV_{bi}=E_g-\frac{2kT}{3}\ln\frac{2q^2N^3}{3a^2\varepsilon kT\,v}.$$

*Cooling.* At 600 K, $V_{bi}$ lies below $E_g/q$ by 0.540 V. Cooling halves the prefactor $kT$. It also shrinks the logarithm, because $N^3/T\propto T^{7/2}$ falls, while $K$, and with it $v$, rises. The shortfall must drop to less than half. I predict that $V_{bi}$ rises by more than 0.270 V.

*Smaller gap.* At fixed $N$, the first term lowers $V_{bi}$ by 0.100 V. The larger $n_i$ reduces $K$ and hence $v$, which enlarges the subtracted logarithm. I predict a fall somewhat greater than the gap change divided by $q$.

*Gentler grade.* $K$ is proportional to $a$, so it drops to 0.111. This is below $\sqrt e$: the depletion equation has no solution, and $V_{bi}$ as defined above loses its meaning. Compare the field magnitude at $x=0$ instead. In units of $kT/(qL)$ it is $Kw^2/8$ when depleted and $K/2$ when quasi-neutral. Its reduction factor is therefore the grade ratio times $w^2/4$, with $w$ taken before the change. Since $w<1$ here, I predict that the field falls by less than a quarter of the grade ratio.

**Now the calculation**

| Change | $K$ afterwards | Effect |
|---|---|---|
| Cool to 300 K | 4.23 × 10¹⁰ | $V_{bi}$ rises by 0.331 V, to 0.912 V |
| Gap smaller by 0.1 eV | 259 | $V_{bi}$ falls by 0.107 V, to 0.473 V |
| Grade gentler | 0.111 | central field falls from 1.14 × 10⁵ to 185 V/cm |

All three predictions hold. In the last case the field drops by a factor of 615, and the bound $K^2/8$ on the dropped term is 0.0015.

The first row, read backwards, shows what heating does: from 300 to 600 K, $K$ falls by a factor of 3.8 × 10⁷, yet your steep junction stays on the depleted branch. The gentle one, at 600 K, is quasi-neutral. To judge a junction when hot, compute $K$ at its operating temperature before using a depletion formula.